**Symmetry along steepest descent, tested on a vacancy hop in fcc nickel**

Steepest descent, $\dot x=-\nabla E(x)$, keeps the symmetry group of its starting geometry at every finite $t$, and its limit may be a saddle with the same or higher symmetry. Here $x$ holds the atomic positions, $E$ is a refitted Sutton–Chen energy, $\alpha$ is the descent step and $\lambda$ is a Hessian eigenvalue. The program asserts that the gradient turns with the geometry, that plain and symmetry-averaged descent agree over 150 steps, and that the symmetric limit has one negative Hessian eigenvalue. It also asserts that the unstable mode is odd under the four operations that exchange the vacant sites, and that a small displacement along the jump grows at the rate given by $\lambda$. The output shows 8 operations at the start, 4 on the downhill path and 48 at the relaxed vacancy. The barrier is 0.73 eV in this model; it moves by less than 0.001 eV with cell size, but by 0.10 eV with the cutoff and 0.18 eV with the repulsive exponent. Two further cases show where the assumptions matter: one heavier isotope breaks the symmetry of mass-weighted descent, and a single step of length $1/\lambda$ restores a symmetry by accident, to first order in the displacement.

## Numerical check

```python
"""
Result under test: steepest descent dx/dt = -grad E keeps exactly the symmetry
operations of its starting geometry at all finite times; its limit is a
stationary point that may have more symmetry, and may be a saddle.

Example: vacancy hop in fcc Ni, periodic cell, Sutton-Chen form of energy
  E = eps * [ sum_pairs (a/r)^n f(r) - c * sum_i sqrt(rho_i) ],
  rho_i = sum_j (a/r_ij)^m f(r_ij),  f = smooth cutoff.
c makes the lattice constant a stationary; eps sets the cohesive energy.
Lengths in nm, energies in eV, x = positions, L = cell edge,
R = 3x3 rotation or reflection, perm = relabelling of identical atoms.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

A0 = 0.352            # lattice constant, rough value for Ni
E_COH = 4.44          # cohesive energy per atom, rough value for Ni
MASS_U = 58.69        # mean atomic mass of Ni in u
T_USE = 1000.0        # temperature of use in K
BASIS = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
HOP = 0               # index of the hopping atom
HOP_DIR = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
rng = np.random.default_rng(7)


def int_power(q, n):
    out = q
    for bit in bin(n)[3:]:
        out = out * out
        if bit == "1":
            out = out * q
    return out


def pair_terms(r, n, m, r_on, r_cut):
    """Repulsion and density functions with their radial derivatives."""
    t = np.clip((r - r_on) / (r_cut - r_on), 0, 1)
    f = 1 - t * t * t * (10 - 15 * t + 6 * t * t)
    df = -30 * t * t * (1 - t) * (1 - t) / (r_cut - r_on)
    q = A0 / r
    qn, qm, fr = int_power(q, n), int_power(q, m), f / r
    return qn * f, qn * (df - n * fr), qm * f, qm * (df - m * fr)


def make_potential(n, m, r_on, r_cut):
    grid = np.array(list(itertools.product(range(-3, 4), repeat=3)))
    sites = (grid[:, None, :] + BASIS).reshape(-1, 3) * A0
    r = np.linalg.norm(sites, axis=1)
    r = r[(r > 1e-9) & (r < r_cut)]
    rep, drep, den, dden = pair_terms(r, n, m, r_on, r_cut)
    root = np.sqrt(den.sum())
    c = root * (drep @ r) / (dden @ r)
    eps = E_COH / (c * root - rep.sum() / 2)
    return n, m, r_on, r_cut, c, eps


def energy_gradient(x, L, pot):
    n, m, r_on, r_cut, c, eps = pot
    d = x[:, None, :] - x[None, :, :]
    d -= L * np.round(d / L)
    r = np.sqrt(np.einsum("ijk,ijk->ij", d, d))
    np.fill_diagonal(r, r_cut)
    rep, drep, den, dden = pair_terms(r, n, m, r_on, r_cut)
    root = np.sqrt(den.sum(axis=1))
    energy = eps * (rep.sum() / 2 - c * root.sum())
    inv = 1 / root
    slope = drep - 0.5 * c * (inv[:, None] + inv[None, :]) * dden
    return energy, eps * np.einsum("ij,ijk->ik", slope / r, d)


def crystal(cells, a):
    grid = np.array(list(itertools.product(range(cells), repeat=3)))
    return (grid[:, None, :] + BASIS).reshape(-1, 3) * a


def hop_geometries(cells, a):
    """Vacancy at the origin, and the same with the atom at mid-hop."""
    vacancy = crystal(cells, a)[1:]
    middle = vacancy.copy()
    middle[HOP] = [a / 4, a / 4, 0]
    return vacancy, middle


CUBIC = []
for axes in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        matrix = np.zeros((3, 3))
        matrix[range(3), axes] = signs
        CUBIC.append(matrix)


def match(x, R, centre, L):
    """Nearest-atom relabelling and largest mismatch of the image of x."""
    image = (x - centre) @ R.T + centre
    d = image[:, None, :] - x[None, :, :]
    d -= L * np.round(d / L)
    r2 = (d * d).sum(axis=2)
    return r2.argmin(axis=1), np.sqrt(r2.min(axis=1).max())


def find_ops(x, centre, L, tol=1e-6):
    found = []
    for R in CUBIC:
        perm, miss = match(x, R, centre, L)
        if miss < tol:
            found.append((R, perm))
    return found


def act(v, op):
    R, perm = op
    out = np.empty_like(v)
    out[perm] = v @ R.T
    return out


def symmetrise(v, ops):
    return sum(act(v, op) for op in ops) / len(ops)


def worst_mismatch(x, matrices, centre, L):
    return max(match(x, R, centre, L)[1] for R in matrices)


def op_distance(x, op, centre, L):
    """Euclidean norm of Sx - x with fixed relabelling."""
    d = act(x - centre, op) + centre - x
    d -= L * np.round(d / L)
    return np.linalg.norm(d)


def descend(x, L, pot, step, gtol, ops=None, momentum=0.0, limit=8000):
    """Steepest descent; momentum > 0 gives a faster relaxation."""
    v = np.zeros_like(x)
    for k in range(limit):
        energy, g = energy_gradient(x, L, pot)
        if ops is not None:
            g = symmetrise(g, ops)
        if np.abs(g).max() < gtol:
            return x, energy, k
        v = momentum * v - step * g
        x = x + v
    raise RuntimeError("descent not converged")


def hessian(x, L, pot, h=1e-5):
    H = np.empty((x.size, x.size))
    for j in range(x.size):
        dx = np.zeros(x.size)
        dx[j] = h
        dx = dx.reshape(x.shape)
        gp = energy_gradient(x + dx, L, pot)[1]
        gm = energy_gradient(x - dx, L, pot)[1]
        H[j] = ((gp - gm) / (2 * h)).ravel()
    return (H + H.T) / 2


def barrier(cells, a, pot, step, gtol=2e-3):
    L = cells * a
    vac, mid = hop_geometries(cells, a)
    ops = find_ops(mid, mid[HOP], L)
    e_mid = descend(mid, L, pot, step, gtol, ops, 0.85)[1]
    e_vac = descend(vac, L, pot, step, gtol, None, 0.85)[1]
    return e_mid - e_vac


# ---- energy model: fit and force law -------------------------------------
pot = make_potential(9, 6, 0.40, 0.52)
L = 3 * A0
perfect = crystal(3, A0)
e_site = energy_gradient(perfect, L, pot)[0] / len(perfect)
s = 1e-4
e_up = energy_gradient(perfect * (1 + s), L * (1 + s), pot)[0]
e_dn = energy_gradient(perfect * (1 - s), L * (1 - s), pot)[0]
assert abs(e_site + E_COH) < 1e-9
assert abs((e_up - e_dn) / (2 * s * len(perfect))) < 1e-4

vacancy, start = hop_geometries(3, A0)
centre = start[HOP].copy()
ops = find_ops(start, centre, L)
op_matrices = [op[0] for op in ops]
assert len(ops) == 8

rough = start + 0.005 * rng.normal(size=start.shape)
g_rough = energy_gradient(rough, L, pot)[1]
u = rng.normal(size=start.shape)
u /= np.linalg.norm(u)
h = 1e-5
slope = (energy_gradient(rough + h * u, L, pot)[0]
         - energy_gradient(rough - h * u, L, pot)[0]) / (2 * h)
assert abs(slope - (g_rough * u).sum()) < 1e-4 * np.linalg.norm(g_rough)

# ---- the gradient turns with the geometry (asymmetric test geometry) -----
equivariance_error = 0.0
for op in ops:
    moved_x = act(rough - centre, op) + centre
    diff = energy_gradient(moved_x, L, pot)[1] - act(g_rough, op)
    equivariance_error = max(equivariance_error, np.abs(diff).max())
assert equivariance_error < 1e-8

# ---- descent from the symmetric start, with and without projection -------
stiffest_start = np.linalg.eigvalsh(hessian(start, L, pot))[-1]
step = 0.8 / stiffest_start
heavy = np.ones((len(start), 1))
gap = start - start[HOP]
gap -= L * np.round(gap / L)
dist = np.linalg.norm(gap, axis=1)
dist[HOP] = np.inf
window = int(dist.argmin())
heavy[window] = 58 / 60          # mobility of one heavier isotope
plain, projected, isotope = start.copy(), start.copy(), start.copy()
N_PLAIN = 150
for _ in range(N_PLAIN):
    plain = plain - step * energy_gradient(plain, L, pot)[1]
    g = energy_gradient(projected, L, pot)[1]
    projected = projected - step * symmetrise(g, ops)
    isotope = isotope - step * heavy * energy_gradient(isotope, L, pot)[1]
miss_plain = worst_mismatch(plain, op_matrices, centre, L)
miss_isotope = worst_mismatch(isotope, op_matrices, centre, L)
travel = np.linalg.norm(plain - start, axis=1).max()
assert miss_plain < 1e-8 and np.abs(plain - projected).max() < 1e-8
assert travel > 1e-3 and miss_isotope > 1e-6

# ---- the symmetric limit and its Hessian ---------------------------------
e_start = energy_gradient(start, L, pot)[0]
saddle, e_sd, n_sd = descend(projected, L, pot, step, 1e-3, ops)
saddle, e_saddle, _ = descend(saddle, L, pot, step, 1e-5, ops, 0.85)
g_full = np.abs(energy_gradient(saddle, L, pot)[1]).max()
assert g_full < 1e-4 and abs(e_sd - e_saddle) < 1e-4
lam, modes = np.linalg.eigh(hessian(saddle, L, pot))
n_negative = int((lam < -1).sum())
assert n_negative == 1 and int((np.abs(lam) < 0.1).sum()) == 3
unstable = modes[:, 0].reshape(saddle.shape)
n_even = 0
for op in ops:
    parity = (unstable * act(unstable, op)).sum()
    assert abs(parity - HOP_DIR @ op[0] @ HOP_DIR) < 1e-4
    n_even += parity > 0
assert n_even == 4

# ---- asymmetry changes by a bounded, nonzero factor in each step ---------
x = saddle + 1e-5 * rng.normal(size=saddle.shape)
ratios = []
others = [op for op in ops if not np.allclose(op[0], np.eye(3))]
old = np.array([op_distance(x, op, centre, L) for op in others])
for _ in range(20):
    x = x - step * energy_gradient(x, L, pot)[1]
    new = np.array([op_distance(x, op, centre, L) for op in others])
    ratios.extend(new / old)
    old = new
low_bound, high_bound = 1 - step * lam[-1], 1 - step * lam[0]
assert low_bound > 0
assert min(ratios) > low_bound - 0.01 and max(ratios) < high_bound + 0.01

# ---- one long step can remove an asymmetry by accident, to first order ---
inversion = next(op for op in ops if np.allclose(op[0], -np.eye(3)))
for j in range(len(lam) - 1, 0, -1):
    odd = modes[:, j].reshape(saddle.shape)
    if (odd * act(odd, inversion)).sum() < -0.99:
        break
x = saddle + 1e-5 * odd
before = op_distance(x, inversion, centre, L)
x = x - energy_gradient(x, L, pot)[1] / lam[j]
landing_ratio = op_distance(x, inversion, centre, L) / before
assert landing_ratio < 1e-3

# ---- a non-Lipschitz force, E = |q|^(3/2), reaches q = 0 in finite time --
q0 = 0.25
arrival = quad(lambda q: 1 / (1.5 * np.sqrt(q)), 0, q0)[0]
assert abs(arrival - 4 / 3 * np.sqrt(q0)) < 1e-7

# ---- seeded descent leaves the saddle and ends in the relaxed vacancy ----
SEED = 1e-5
x = saddle.copy()
x[HOP] += SEED * HOP_DIR
amplitude, snapshot = [], None
for n_escape in range(12000):
    g = energy_gradient(x, L, pot)[1]
    if n_escape <= 50:
        amplitude.append(((x - saddle) * unstable).sum())
    if snapshot is None and (x[HOP] - saddle[HOP]) @ HOP_DIR > 0.03:
        snapshot = x.copy()
    if snapshot is not None and np.abs(g).max() < 1e-3:
        break
    x = x - step * g
else:
    raise RuntimeError("seeded descent not converged")
growth = ((amplitude[50] / amplitude[0]) ** (1 / 50) - 1) / step
assert abs(growth / -lam[0] - 1) < 5e-3
n_path = len(find_ops(snapshot, np.zeros(3), L))
assert n_path == 4

shift = (x - vacancy).mean(axis=0)
miss_late = worst_mismatch(x, CUBIC, shift, L)
end, e_end, _ = descend(x, L, pot, step, 1e-5, None, 0.85)
shift = (end - vacancy).mean(axis=0)
miss_end = worst_mismatch(end, CUBIC, shift, L)
n_end = len(find_ops(end, shift, L, 2e-6))
e_vac = descend(vacancy, L, pot, step, 1e-4, None, 0.85)[1]
assert n_end == 48 and miss_late > miss_end
assert abs(e_end - e_vac) < 1e-5
e_barrier = e_saddle - e_end
assert e_barrier > 0

# ---- convergence and neglected effects -----------------------------------
b_cell = barrier(4, A0, pot, step)
b_cut = barrier(4, A0, make_potential(9, 6, 0.56, 0.70), step)
b_hot = barrier(3, 1.01 * A0, pot, step)
b_form = barrier(3, A0, make_potential(10, 6, 0.40, 0.52), step)
assert abs(b_cell - e_barrier) < 0.1
omega = np.sqrt(-lam[0] * const.e / 1e-18 / (MASS_U * const.atomic_mass))
t_cross = const.hbar * omega / (2 * np.pi * const.k)
wigner = 1 + (const.hbar * omega / (const.k * T_USE)) ** 2 / 24
kT = const.k * T_USE / const.e
n_roundoff = np.log(0.01 / 1e-16) / np.log(1 - step * lam[0])


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("lattice constant (rough input)", A0, "nm")
show("cohesive energy (rough input)", E_COH, "eV/atom")
show("fitted eps", f"{pot[5]:.5f}", "eV")
show("fitted c", f"{pot[4]:.3f}")
show("cutoff starts, ends", f"{pot[2]:.2f}, {pot[3]:.2f}", "nm")
show("atoms in cell", len(start))
show("equivariance error of gradient", f"{equivariance_error:.1e}", "eV/nm")
show("descent step alpha", f"{step:.3e}", "nm^2/eV")
show("operations of symmetric start", len(ops))
show("plain descent steps compared", N_PLAIN)
show("largest atom travel in them", f"{travel:.4f}", "nm")
show("asymmetry after them", f"{miss_plain:.1e}", "nm")
show("same with one 60/58 heavier atom, drift included", f"{miss_isotope:.1e}", "nm")
show("further projected steps to 1e-3 eV/nm", n_sd)
show("window distance at start", f"{dist[window]:.4f}", "nm")
d_win = np.linalg.norm(saddle[window] - saddle[HOP]
                       - L * np.round((saddle[window] - saddle[HOP]) / L))
show("window distance at symmetric limit", f"{d_win:.4f}", "nm")
show("start energy above relaxed vacancy", f"{e_start - e_end:.4f}", "eV")
show("barrier (symmetric limit)", f"{e_barrier:.4f}", "eV")
show("negative Hessian eigenvalues", n_negative)
show("unstable eigenvalue", f"{lam[0]:.2f}", "eV/nm^2")
show("lowest stable eigenvalue in this cell", f"{lam[4]:.2f}", "eV/nm^2")
show("largest eigenvalue", f"{lam[-1]:.1f}", "eV/nm^2")
show("operations keeping unstable mode", n_even)
show("asymmetry factor per step, bounds",
     f"{low_bound:.4f} to {high_bound:.4f}")
show("asymmetry factor per step, seen",
     f"{min(ratios):.4f} to {max(ratios):.4f}")
show("asymmetry left by one step 1/lambda", f"{landing_ratio:.1e}")
show("arrival time, E=|q|^1.5, q0=0.25", f"{arrival:.4f}", "(dimensionless)")
show("seed displacement", f"{SEED:.0e}", "nm")
show("growth rate from descent", f"{growth:.2f}", "eV/nm^2")
show("steps from seed to vacancy", n_escape)
show("operations on downhill path", n_path)
show("asymmetry late on path (48 ops)", f"{miss_late:.1e}", "nm")
show("asymmetry after tighter relaxation", f"{miss_end:.1e}", "nm")
show("operations of relaxed vacancy", n_end)
show("shift of its centre", f"{np.linalg.norm(shift):.5f}", "nm")
show("steps for 1e-16 nm to reach 0.01 nm", f"{n_roundoff:.0f}")
show("barrier, 255 atoms", f"{b_cell:.4f}", "eV")
show("cell shift", f"{b_cell - e_barrier:+.4f}", "eV")
show("cutoff shift (end 0.52 to 0.70 nm, start moved too)", f"{b_cut - b_cell:+.4f}", "eV")
show("shift for 1 % expansion", f"{b_hot - e_barrier:+.4f}", "eV")
show("shift for repulsive exponent 10", f"{b_form - e_barrier:+.4f}", "eV")
show("temperature of use", T_USE, "K")
show("thermal energy kT", f"{kT:.4f}", "eV")
show("tunnelling crossover temperature", f"{t_cross:.1f}", "K")
show("Wigner tunnelling factor at use", f"{wigner:.5f}")
print("all tests passed")
```

Printed output:

```
lattice constant (rough input): 0.352 nm
cohesive energy (rough input): 4.44 eV/atom
fitted eps: 0.01684 eV
fitted c: 38.816
cutoff starts, ends: 0.40, 0.52 nm
atoms in cell: 107
equivariance error of gradient: 1.0e-13 eV/nm
descent step alpha: 1.302e-04 nm^2/eV
operations of symmetric start: 8
plain descent steps compared: 150
largest atom travel in them: 0.0154 nm
asymmetry after them: 2.5e-16 nm
same with one 60/58 heavier atom, drift included: 2.3e-05 nm
further projected steps to 1e-3 eV/nm: 225
window distance at start: 0.2156 nm
window distance at symmetric limit: 0.2304 nm
start energy above relaxed vacancy: 1.4033 eV
barrier (symmetric limit): 0.7329 eV
negative Hessian eigenvalues: 1
unstable eigenvalue: -188.44 eV/nm^2
lowest stable eigenvalue in this cell: 120.20 eV/nm^2
largest eigenvalue: 2638.2 eV/nm^2
operations keeping unstable mode: 4
asymmetry factor per step, bounds: 0.6565 to 1.0245
asymmetry factor per step, seen: 0.8875 to 0.9891
asymmetry left by one step 1/lambda: 1.7e-08
arrival time, E=|q|^1.5, q0=0.25: 0.6667 (dimensionless)
seed displacement: 1e-05 nm
growth rate from descent: 188.44 eV/nm^2
steps from seed to vacancy: 792
operations on downhill path: 4
asymmetry late on path (48 ops): 1.7e-05 nm
asymmetry after tighter relaxation: 1.5e-07 nm
operations of relaxed vacancy: 48
shift of its centre: 0.00116 nm
steps for 1e-16 nm to reach 0.01 nm: 1330
barrier, 255 atoms: 0.7324 eV
cell shift: -0.0004 eV
cutoff shift (end 0.52 to 0.70 nm, start moved too): -0.0970 eV
shift for 1 % expansion: -0.0860 eV
shift for repulsive exponent 10: +0.1831 eV
temperature of use: 1000.0 K
thermal energy kT: 0.0862 eV
tunnelling crossover temperature: 21.4 K
Wigner tunnelling factor at use: 1.00075
all tests passed
```
